# Electron-count errors from density-matrix truncation: chemical-potential correction and density rescaling: a numerical check

```python
# Result under test: if P minimises the free energy A = E - T*S_el at fixed
# electron number N, a truncation error X that changes the number by dN gives
#     A[P+X] - mu*dN = A[P] + second order in X.
# Rescaling P+X to N electrons is also correct to first order for A.
# For E without entropy neither recipe is correct to first order in general.
# P: one-spin density matrix, S: overlap, h: one-electron matrix, q: Mulliken
# charges, U: on-site charge repulsion, mu: chemical potential, f: occupations.
# Energies are in eV; distances are counted in neighbour spacings.
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit, xlogy

M = 40
N = 40
s, hop, site_mean, site_alt, U, kT = 0.3, -0.5, -5.0, 0.5, 1.0, 0.5
index = np.arange(M)
dist = np.abs(index[:, None] - index[None, :])
S = s ** dist.astype(float)
site = site_mean + site_alt * (-1.0) ** index
h = 0.5 * (site[:, None] + site[None, :]) * S
h = h + np.where(dist > 0, hop * s ** (dist - 1.0), 0.0)
L = np.linalg.cholesky(S)


def count(P):
    return 2 * np.sum(P * S)


def charges(P):
    return 2 * np.sum(P * S, axis=1)


def energy(P):
    return 2 * np.sum(P * h) + 0.5 * U * np.sum((charges(P) - 1) ** 2)


def occupations(P):
    return np.linalg.eigvalsh(L.T @ P @ L)


def free_energy(P):
    x = occupations(P)
    assert x[0] > 0 and x[-1] < 1, "entropy undefined"
    return energy(P) + 2 * kT * np.sum(xlogy(x, x) + xlogy(1 - x, 1 - x))


def fock(q):
    return h + 0.5 * U * ((q - 1)[:, None] + (q - 1)[None, :]) * S


def rescaled(P):
    return P * N / count(P)


def scf(temp, weight=1.0, rescale=False):
    """Self-consistent solution; weight multiplies P in every cycle."""
    q = np.ones(M)
    for _ in range(200):
        e, C = eigh(fock(q), S)
        if temp == 0:
            mu = 0.5 * (e[N // 2 - 1] + e[N // 2])
            f = (e < mu).astype(float)
        else:
            mu = brentq(lambda m: 2 * expit((m - e) / temp).sum() - N,
                        e[0] - 20, e[-1] + 20, xtol=1e-13)
            f = expit((mu - e) / temp)
        P = ((C * f) @ C.T) * weight
        if rescale:
            P = rescaled(P)
        change = charges(P) - q
        q = q + 0.3 * change
    assert np.max(np.abs(change)) < 1e-10
    return P, mu, e, C, f


def slope(fn, lam=1e-3):
    return (fn(lam) - fn(-lam)) / (2 * lam)


def curvature(fn, lam=1e-2):
    return (fn(lam) + fn(-lam) - 2 * fn(0.0)) / (2 * lam ** 2)


def close(a, b, rel, floor=0.0):
    return abs(a - b) <= rel * abs(b) + floor


# Warm chain: the untruncated reference
P, mu, e, C, f = scf(kT)
A0, E0 = free_energy(P), energy(P)
F = fock(charges(P))
mean_eps = 2 * np.sum(P * F) / N


def second_order(X):
    """Quadratic remainder from orbital energies and occupations."""
    Xo = C.T @ S @ X @ S @ C
    de = e[:, None] - e[None, :]
    df = f[None, :] - f[:, None]
    same = np.abs(de) < 1e-7
    diagonal = np.broadcast_to((kT / (f * (1 - f)))[:, None], de.shape)
    ratio = np.where(same, diagonal, de / np.where(same, 1.0, df))
    return np.sum(Xo ** 2 * ratio) + 0.5 * U * np.sum(charges(X) ** 2)


print(f"orbitals {M}, electrons {N}, overlap base {s}")
print(f"hopping {hop} eV, site energies {site_mean} +/- {site_alt} eV")
print(f"U = {U} eV, kT = {kT} eV")
print(f"temperature = {kT * constants.e / constants.k:.0f} K")
print(f"warm: mu = {mu:.6f} eV, mean orbital energy = {mean_eps:.6f} eV")
print(f"warm: E = {E0:.6f} eV, A = {A0:.6f} eV")
print(f"warm: occupations from {f.min():.5f} to {f.max():.5f}")

for cutoff in (2, 3, 4):
    X = -P * (dist > cutoff)
    dN = count(X)
    Y = X - dN / N * P
    Xd = np.diag(C.T @ S @ X @ S @ C)
    # first-order laws: finite differences against orbital formulas
    assert close(slope(lambda t: free_energy(P + t * X)), mu * dN, 1e-4, 1e-6)
    assert abs(slope(lambda t: free_energy(rescaled(P + t * X)))) < 1e-5
    left_mu = slope(lambda t: energy(P + t * X)) - mu * dN
    assert close(left_mu, 2 * np.sum((e - mu) * Xd), 1e-6, 1e-7)
    left_scale = slope(lambda t: energy(rescaled(P + t * X)))
    assert close(left_scale, 2 * np.sum((e - mean_eps) * Xd), 1e-5, 1e-6)
    # second-order laws
    QX, QY = second_order(X), second_order(Y)
    assert close(curvature(lambda t: free_energy(P + t * X)), QX, 2e-3, 1e-7)
    assert close(curvature(lambda t: free_energy(rescaled(P + t * X))),
                 QY, 2e-3, 1e-7)
    # full truncation
    PX = P + X
    x = occupations(PX)
    raw = free_energy(PX) - A0
    fixed = raw - mu * dN
    scaled = free_energy(rescaled(PX)) - A0
    assert fixed > -1e-10 and scaled > -1e-10
    print(f"cut beyond {cutoff}: dN = {dN:.6e} electrons, mu*dN = {mu*dN:.6e} eV")
    print(f"  occupations from {x[0]:.5f} to {x[-1]:.5f}")
    print(f"  A error: raw {raw:.6e}, mu-corrected {fixed:.6e} eV")
    print(f"  A error: rescaled {scaled:.6e} eV")
    print(f"  second-order prediction: mu {QX:.6e}, rescaled {QY:.6e} eV")
    print(f"  E error: raw {energy(PX)-E0:.6e}, minus mu*dN "
          f"{energy(PX)-E0-mu*dN:.6e} eV")
    print(f"  E error: rescaled {energy(rescaled(PX))-E0:.6e} eV")
    print(f"  E first-order rest: mu {left_mu:.6e}, rescaled {left_scale:.6e} eV")

# Cost of pure scaling of the density matrix
Q_scale = kT * np.sum(f / (1 - f)) + 0.5 * U * np.sum(charges(P) ** 2)
assert close(curvature(lambda t: free_energy((1 + t) * P), 1e-3), Q_scale, 2e-3)
print(f"pure scaling coefficient Q[P] = {Q_scale:.4f} eV")

# Truncation inside every self-consistency cycle
outside = (dist > 2).astype(float)


def cycle_error(lam, rescale):
    Pt, mu_t = scf(kT, 1 - lam * outside, rescale)[:2]
    dn = count(Pt) - N
    return free_energy(Pt) - mu_t * dn - A0, dn, mu_t


for rescale, name in ((False, "mu-corrected"), (True, "rescaled")):
    ratio = cycle_error(0.04, rescale)[0] / cycle_error(0.02, rescale)[0]
    assert 3.6 < ratio < 4.4
    err, dn, mu_t = cycle_error(1.0, rescale)
    print(f"cut beyond 2 in each cycle, {name}: A error {err:.6e} eV")
    print(f"  dN = {dn:.6e} electrons, mu = {mu_t:.6f} eV")
    print(f"  error ratio when the dropped part is doubled = {ratio:.4f}")

# Zero temperature with a gap
P, mu, e, C, f = scf(0)
E0 = energy(P)
gap = e[N // 2] - e[N // 2 - 1]
assert gap > 0.1
X = -P * outside
dN = count(X)
Xd = np.diag(C.T @ S @ X @ S @ C)
mean_eps = 2 * np.sum(f * e) / N


def purified(D):
    DS = D @ S
    return 3 * DS @ D - 2 * DS @ DS @ D


left_mu = slope(lambda t: energy(P + t * X)) - mu * dN
left_scale = slope(lambda t: energy(rescaled(P + t * X)))
assert close(left_mu, 2 * np.sum((e - mu) * Xd), 1e-6, 1e-7)
assert close(left_scale, 2 * np.sum((e - mean_eps) * Xd), 1e-4, 1e-5)
assert abs(left_mu) > 1e-2
assert abs(slope(lambda t: energy(purified(P + t * X)), 1e-4)) < 1e-5
assert abs(slope(lambda t: count(purified(P + t * X)), 1e-4)) < 1e-5
x = occupations(P + X)
PP = purified(P + X)
dNp = count(PP) - N
print(f"cold: gap = {gap:.6f} eV, midgap mu = {mu:.6f} eV, E = {E0:.6f} eV")
print(f"cold: mean orbital energy = {mean_eps:.6f} eV")
print(f"cold, cut beyond 2: dN = {dN:.6e} electrons")
print(f"  occupations from {x[0]:.5f} to {x[-1]:.5f}")
print(f"  E error: raw {energy(P+X)-E0:.6e}, minus mu*dN "
      f"{energy(P+X)-E0-mu*dN:.6e} eV")
print(f"  E error: rescaled {energy(rescaled(P+X))-E0:.6e} eV")
print(f"  first-order rest: mu {left_mu:.6e}, rescaled {left_scale:.6e} eV")
print(f"  purified once: dN = {dNp:.6e} electrons")
print(f"  purified once: E error {energy(PP)-E0:.6e}, minus mu*dN "
      f"{energy(PP)-E0-mu*dNp:.6e} eV")
print("OK")
```

Output:

```
orbitals 40, electrons 40, overlap base 0.3
hopping -0.5 eV, site energies -5.0 +/- 0.5 eV
U = 1.0 eV, kT = 0.5 eV
temperature = 5802 K
warm: mu = -4.679664 eV, mean orbital energy = -5.195557 eV
warm: E = -209.058038 eV, A = -227.754052 eV
warm: occupations from 0.09243 to 0.90560
cut beyond 2: dN = 7.239480e-02 electrons, mu*dN = -3.387834e-01 eV
  occupations from 0.07057 to 0.95344
  A error: raw -2.300456e-01, mu-corrected 1.087377e-01 eV
  A error: rescaled 1.052941e-01 eV
  second-order prediction: mu 1.013364e-01, rescaled 9.930413e-02 eV
  E error: raw -4.824025e-01, minus mu*dN -1.436191e-01 eV
  E error: rescaled -1.061398e-01 eV
  E first-order rest: mu -1.436871e-01, rescaled -1.063391e-01 eV
cut beyond 3: dN = -6.208416e-03 electrons, mu*dN = 2.905330e-02 eV
  occupations from 0.08972 to 0.89124
  A error: raw 4.164633e-02, mu-corrected 1.259303e-02 eV
  A error: rescaled 1.258707e-02 eV
  second-order prediction: mu 1.278388e-02, rescaled 1.276300e-02 eV
  E error: raw 4.167240e-02, minus mu*dN 1.261910e-02 eV
  E error: rescaled 9.417197e-03 eV
  E first-order rest: mu 1.261858e-02, rescaled 9.415708e-03 eV
cut beyond 4: dN = -5.880623e-04 electrons, mu*dN = 2.751934e-03 eV
  occupations from 0.09439 to 0.90122
  A error: raw 3.605786e-03, mu-corrected 8.538522e-04 eV
  A error: rescaled 8.537149e-04 eV
  second-order prediction: mu 8.549383e-04, rescaled 8.547277e-04 eV
  E error: raw 3.918966e-03, minus mu*dN 1.167032e-03 eV
  E error: rescaled 8.636637e-04 eV
  E first-order rest: mu 1.167027e-03, rescaled 8.636504e-04 eV
pure scaling coefficient Q[P] = 77.1953 eV
cut beyond 2 in each cycle, mu-corrected: A error 1.086143e-01 eV
  dN = 7.239861e-02 electrons, mu = -4.677859 eV
  error ratio when the dropped part is doubled = 4.0043
cut beyond 2 in each cycle, rescaled: A error 1.052909e-01 eV
  dN = 0.000000e+00 electrons, mu = -4.679670 eV
  error ratio when the dropped part is doubled = 4.0035
cold: gap = 0.275268 eV, midgap mu = -4.692872 eV, E = -218.287016 eV
cold: mean orbital energy = -5.398496 eV
cold, cut beyond 2: dN = 4.071918e-01 electrons
  occupations from -0.08329 to 1.23151
  E error: raw -2.705015e+00, minus mu*dN -7.941160e-01 eV
  E error: rescaled -5.033331e-01 eV
  first-order rest: mu -7.962965e-01, rescaled -5.089722e-01 eV
  purified once: dN = -2.438848e+00 electrons
  purified once: E error 1.482037e+01, minus mu*dN 3.375163e+00 eV
OK
```
